# Why zinc 3s and 3p belong with 3d in ZnO GW: a numerical check

```python
# Result under test: freezing Zn 3s,3p with semilocal core-valence exchange
# leaves a multi-eV error in Zn 3d, much reduced by making 3s,3p explicit.
# D = <Fock exchange from core> - <v_x[total density] - v_x[valence density]>.
# To first order in exchange alone, the frozen-core level error is -D. In GW
# the renormalization factor Z and a change in correlation make it smaller.
# P(r) is r times a radial orbital.
# Hartree atomic units internally; printed energies are in eV.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import trapezoid, cumulative_trapezoid, quad
from sympy.physics.wigner import wigner_3j
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
EV = physical_constants['Hartree energy in eV'][0]
BOHR = physical_constants['Bohr radius'][0] * 1e10


def expectation(matrix, orbitals):
    return np.einsum('pi,pq,qi->i', orbitals, matrix, orbitals)


def semilocal_matrix(mf, density_matrix, functional):
    return mf._numint.nr_rks(mf.mol, mf.grids, functional,
                             density_matrix)[2]


def core_matrices(mf, core, functional='lda,'):
    c = mf.mo_coeff[:, core]
    dm_core = 2 * c @ c.T
    dm = np.asarray(mf.make_rdm1())
    fock = -0.5 * mf.get_jk(mf.mol, dm_core)[1]
    local = (semilocal_matrix(mf, dm, functional)
             - semilocal_matrix(mf, dm - dm_core, functional))
    return fock, local


# Zn atom in an even-tempered basis
basis = ([[0, [0.04 * 2.4**k, 1.0]] for k in range(22)]
         + [[1, [0.10 * 2.5**k, 1.0]] for k in range(14)]
         + [[2, [0.10 * 2.5**k, 1.0]] for k in range(10)])
atom = gto.M(atom='Zn 0 0 0', basis={'Zn': basis}, verbose=0)
eri = atom.intor('int2e', aosym='s8')
lda = dft.RKS(atom)
lda.xc = 'lda,vwn'
lda._eri = eri
lda.kernel()
assert lda.converged
shells = {'1s': (0, [0]), '2s': (0, [1]), '2p': (1, [2, 3, 4]),
          '3s': (0, [5]), '3p': (1, [6, 7, 8]),
          '3d': (2, list(range(9, 14))), '4s': (0, [14])}
d_index = shells['3d'][1]
d_orb = lda.mo_coeff[:, d_index]
s_orb = lda.mo_coeff[:, [14]]
large_core = list(range(9))
small_core = list(range(5))
fock_large, local_large = core_matrices(lda, large_core)
fock_small, local_small = core_matrices(lda, small_core)
K_large = expectation(fock_large, d_orb).mean() * EV
L_large = expectation(local_large, d_orb).mean() * EV
K_small = expectation(fock_small, d_orb).mean() * EV
L_small = expectation(local_small, d_orb).mean() * EV
D_large, D_small = K_large - L_large, K_small - L_small
K_4s = expectation(fock_large, s_orb)[0] * EV
L_4s = expectation(local_large, s_orb)[0] * EV
D_4s = K_4s - L_4s
fock_pbe, local_pbe = core_matrices(lda, large_core, 'pbe,')
D_pbe = expectation(fock_pbe - local_pbe, d_orb).mean() * EV

# Independent radial evaluation of exchange and of the LDA difference
r = np.geomspace(1e-5, 30.0, 6000)


def radial_function(name):
    l, indices = shells[name]
    blocks, exponents = [], []
    locations = atom.ao_loc_nr()
    for b in range(atom.nbas):
        if atom.bas_angular(b) == l:
            rows = slice(locations[b], locations[b + 1])
            blocks.append(lda.mo_coeff[rows, :][:, indices].ravel())
            exponents.append(atom.bas_exp(b)[0])
    u, singular, _ = np.linalg.svd(np.array(blocks), full_matrices=False)
    coefficients = u[:, 0] * singular[0] / np.sqrt(2 * l + 1)

    def evaluate(x):
        value = np.zeros_like(x)
        for coefficient, exponent in zip(coefficients, exponents):
            value += (coefficient * gto.gto_norm(l, exponent)
                      * x**(l + 1) * np.exp(-exponent * x * x))
        return value
    return evaluate


functions = {name: radial_function(name) for name in shells}
P = {name: function(r) for name, function in functions.items()}
for radial in P.values():
    assert abs(trapezoid(radial**2, r) - 1) < 1e-4


def slater_exchange(pc, lc, pv, lv):
    product = pc * pv
    total = 0.0
    for k in range(abs(lc - lv), lc + lv + 1, 2):
        inside = cumulative_trapezoid(product * r**k, r, initial=0)
        outside = cumulative_trapezoid(product / r**(k + 1), r, initial=0)
        potential = inside / r**(k + 1) + r**k * (outside[-1] - outside)
        angular = float(wigner_3j(lv, k, lc, 0, 0, 0)**2)
        total -= ((2 * lc + 1) * angular
                  * trapezoid(product * potential, r))
    return total * EV


core_names = ['1s', '2s', '2p', '3s', '3p']
K_shell = {name: slater_exchange(P[name], shells[name][0], P['3d'], 2)
           for name in core_names}
overlap = {name: trapezoid(abs(P[name] * P['3d']), r)
           for name in core_names}
assert abs(sum(K_shell.values()) - K_large) < 0.02
density = {name: 2 * (2 * shells[name][0] + 1) * P[name]**2
           / (4 * np.pi * r**2) for name in P}
n_total = sum(density.values())
n_valence = density['3d'] + density['4s']
v_difference = -(3 / np.pi)**(1 / 3) * (np.cbrt(n_total)
                                      - np.cbrt(n_valence))
L_radial = trapezoid(P['3d']**2 * v_difference, r) * EV
assert abs(L_radial - L_large) < 0.05

# Compress 3p fivefold without changing its shape: overlap and exchange both
# fall. Exchange also depends on how compact the product density is, so it
# need not follow the overlap under mild scaling.
compression = 5.0
P_compressed = np.sqrt(compression) * functions['3p'](compression * r)
K_compressed = slater_exchange(P_compressed, 1, P['3d'], 2)
overlap_compressed = trapezoid(abs(P_compressed * P['3d']), r)
assert overlap_compressed < overlap['3p']
assert abs(K_compressed) < 0.6 * abs(K_shell['3p'])
assert min(overlap['3s'], overlap['3p']) > max(overlap['2s'], overlap['2p'])
K_3s3p = K_shell['3s'] + K_shell['3p']
assert abs(K_3s3p) > 1.5 * abs(K_small)
assert D_large < -2 and D_pbe < -2
assert abs(D_small) < 0.5 * abs(D_large)
assert abs(D_4s) < 0.5 * abs(D_large)

# Exchange-only first-order level versus self-consistent Hartree-Fock
dm_atom = np.asarray(lda.make_rdm1())
fock_all = -0.5 * lda.get_jk(atom, dm_atom)[1]
xc_all = semilocal_matrix(lda, dm_atom, 'lda,vwn')
e_lda = lda.mo_energy[d_index].mean() * EV
e_explicit = e_lda + expectation(fock_all - xc_all, d_orb).mean() * EV
e_frozen = e_explicit - D_large
hf = scf.RHF(atom)
hf._eri = eri
hf.kernel(dm0=dm_atom)
assert hf.converged
e_hf = hf.mo_energy[d_index].mean() * EV
assert abs(e_explicit - e_hf) < 0.5 * abs(e_frozen - e_hf)

# Size of scalar relativity
rel = dft.RKS(atom)
rel.xc = 'lda,vwn'
rel._eri = eri
rel = rel.sfx2c1e()
rel.kernel(dm0=dm_atom)
assert rel.converged
fock_rel, local_rel = core_matrices(rel, large_core)
D_rel = expectation(fock_rel - local_rel,
                    rel.mo_coeff[:, d_index]).mean() * EV
assert abs(D_rel - D_large) < 0.25 * abs(D_large)

# Embedded tetrahedral ZnO4; Zn coordinates are even in quarter-cell units
bond = 1.98
cell = 4 * bond / np.sqrt(3)
sites, charges, oxygen = [], [], []
for i in range(-4, 5):
    for j in range(-4, 5):
        for k in range(-4, 5):
            q = np.array([i, j, k])
            if np.all(q % 2 == 0) and (q.sum() // 2) % 2 == 0:
                if np.any(q != 0):
                    sites.append(q * cell / 4)
                    charges.append(2.0 * 0.5**np.sum(abs(q) == 4))
            elif np.all(q % 2 == 1) and ((q - 1).sum() // 2) % 2 == 0:
                if np.all(abs(q) == 1):
                    oxygen.append(q * cell / 4)
                else:
                    sites.append(q * cell / 4)
                    charges.append(-2.0)
assert len(oxygen) == 4 and abs(sum(charges) - 6) < 1e-10
cluster = gto.M(atom=[('Zn', (0, 0, 0))]
                + [('O', tuple(x)) for x in oxygen],
                basis='def2-svp', charge=-6, unit='Angstrom', verbose=0)
oxide = dft.RKS(cluster)
oxide.xc = 'lda,vwn'
oxide.grids.level = 2
oxide.level_shift = 0.2
oxide.max_cycle = 100
h_embedded = oxide.get_hcore()
for site, charge in zip(sites, charges):
    with cluster.with_rinv_origin(site / BOHR):
        h_embedded = h_embedded - charge * cluster.intor('int1e_rinv')
oxide.get_hcore = lambda *args: h_embedded
oxide.kernel()
assert oxide.converged
zn_core = list(range(5)) + list(range(9, 13))
cross = gto.intor_cross('int1e_ovlp', atom, cluster)
core_projection = lda.mo_coeff[:, large_core].T @ cross @ oxide.mo_coeff
assert np.min(np.sum(core_projection[:, zn_core]**2, axis=0)) > 0.97
fock_ox, local_ox = core_matrices(oxide, zn_core)
D_oxide = expectation(fock_ox - local_ox, oxide.mo_coeff) * EV
w_d = np.sum((d_orb.T @ cross @ oxide.mo_coeff)**2, axis=0)
valence = np.arange(17, 34)
correlation = np.corrcoef(w_d[valence], -D_oxide[valence])[0, 1]
largest_deviation = np.max(abs(D_oxide[valence]
                               - w_d[valence] * D_large))
assert correlation > 0.95
assert largest_deviation < 0.20 * abs(D_large)
oxygen_like = valence[w_d[valence] < 0.5]
pd_state = oxygen_like[np.argmax(w_d[oxygen_like])]
lumo = 34
w_4s = (s_orb.T @ cross @ oxide.mo_coeff[:, [lumo]])[0, 0]**2
spacing_error = D_oxide[pd_state] - D_oxide[lumo]

# Dynamical screening for a core pole, including the imaginary-axis check
volume = cell**3 / 4
plasma = np.sqrt(4 * np.pi * 18 / (volume / BOHR**3)) * EV
epsilon = 3.7
pole = plasma / np.sqrt(1 - 1 / epsilon)
depth = e_lda - lda.mo_energy[6:9].mean() * EV
reduction = plasma**2 / (2 * pole * (depth + pole))
integral = quad(lambda x: depth / (depth**2 + x**2)
                * plasma**2 / (x**2 + pole**2), 0, np.inf,
                epsabs=1e-11)[0] / np.pi
assert abs(integral - reduction) < 1e-6
assert reduction < 0.5


def show(label, value, unit='eV', digits=3):
    print(f'{label}: {value:.{digits}f} {unit}')


for name in core_names:
    print(f'{name}-3d: absolute overlap {overlap[name]:.3f} (no unit), '
          f'Fock exchange {K_shell[name]:.3f} eV')
show('3s+3p Fock exchange on 3d', K_3s3p)
show('3p compression factor', compression, '(no unit)', 1)
show('Compressed 3p-3d absolute overlap', overlap_compressed, '(no unit)')
show('Compressed 3p-3d Fock exchange', K_compressed)
show('1s-3p core: Fock exchange on 3d', K_large)
show('1s-3p core: LDA exchange difference on 3d', L_large)
show('Same LDA difference by radial quadrature', L_radial)
show('1s-3p core: D for 3d, LDA', D_large)
show('1s-3p core: D for 3d, PBE exchange', D_pbe)
show('1s-2p core: Fock exchange on 3d', K_small)
show('1s-2p core: LDA exchange difference on 3d', L_small)
show('1s-2p core: D for 3d, LDA', D_small)
show('1s-3p core: Fock exchange on 4s', K_4s)
show('1s-3p core: LDA exchange difference on 4s', L_4s)
show('1s-3p core: D for 4s, LDA', D_4s)
show('Zn 3d LDA eigenvalue', e_lda)
show('Zn 3d all-explicit first-order exchange level', e_explicit)
show('Zn 3d frozen-core first-order exchange level', e_frozen)
show('Zn 3d self-consistent Hartree-Fock level', e_hf)
show('D for 3d with scalar relativity', D_rel)
show('Scalar-relativistic change of D', D_rel - D_large)
show('ZnO4 bond length', bond, 'angstrom', 2)
show('Embedding charge total', sum(charges), 'e', 1)
show('Mixed O 2p-like state: Zn 3d weight', w_d[pd_state], '(no unit)')
show('Mixed state energy relative to HOMO',
     (oxide.mo_energy[pd_state] - oxide.mo_energy[33]) * EV)
show('Mixed state: direct D', D_oxide[pd_state])
show('Mixed state: weight times atomic D', w_d[pd_state] * D_large)
show('Cluster LUMO: atomic 4s weight', w_4s, '(no unit)')
show('Cluster LUMO: direct D', D_oxide[lumo])
show('Fixed-orbital first-order error in LUMO-mixed-state spacing', spacing_error)
show('Correlation of 3d weight with -D, 17 states', correlation, '(no unit)')
show('Largest deviation from weight times atomic D', largest_deviation)
show('ZnO formula volume in model', volume, 'angstrom^3', 2)
show('Valence plasma energy', plasma, 'eV', 2)
show('Rough optical dielectric constant', epsilon, '(no unit)', 1)
show('Plasmon-pole energy', pole, 'eV', 2)
show('3d-3p LDA energy separation', depth, 'eV', 2)
show('Dynamical reduction of 3p exchange', 100 * reduction, 'percent', 1)
print('checks complete')
```

Output:

```
1s-3d: absolute overlap 0.030 (no unit), Fock exchange -0.015 eV
2s-3d: absolute overlap 0.394 (no unit), Fock exchange -1.137 eV
2p-3d: absolute overlap 0.349 (no unit), Fock exchange -3.285 eV
3s-3d: absolute overlap 0.916 (no unit), Fock exchange -2.664 eV
3p-3d: absolute overlap 0.935 (no unit), Fock exchange -9.839 eV
3s+3p Fock exchange on 3d: -12.503 eV
3p compression factor: 5.0 (no unit)
Compressed 3p-3d absolute overlap: 0.189 (no unit)
Compressed 3p-3d Fock exchange: -1.333 eV
1s-3p core: Fock exchange on 3d: -16.940 eV
1s-3p core: LDA exchange difference on 3d: -9.578 eV
Same LDA difference by radial quadrature: -9.578 eV
1s-3p core: D for 3d, LDA: -7.362 eV
1s-3p core: D for 3d, PBE exchange: -8.101 eV
1s-2p core: Fock exchange on 3d: -4.437 eV
1s-2p core: LDA exchange difference on 3d: -3.308 eV
1s-2p core: D for 3d, LDA: -1.129 eV
1s-3p core: Fock exchange on 4s: -1.456 eV
1s-3p core: LDA exchange difference on 4s: -0.876 eV
1s-3p core: D for 4s, LDA: -0.580 eV
Zn 3d LDA eigenvalue: -10.856 eV
Zn 3d all-explicit first-order exchange level: -22.318 eV
Zn 3d frozen-core first-order exchange level: -14.956 eV
Zn 3d self-consistent Hartree-Fock level: -21.296 eV
D for 3d with scalar relativity: -7.295 eV
Scalar-relativistic change of D: 0.067 eV
ZnO4 bond length: 1.98 angstrom
Embedding charge total: 6.0 e
Mixed O 2p-like state: Zn 3d weight: 0.201 (no unit)
Mixed state energy relative to HOMO: -1.033 eV
Mixed state: direct D: -2.053 eV
Mixed state: weight times atomic D: -1.477 eV
Cluster LUMO: atomic 4s weight: 0.175 (no unit)
Cluster LUMO: direct D: -0.004 eV
Fixed-orbital first-order error in LUMO-mixed-state spacing: -2.049 eV
Correlation of 3d weight with -D, 17 states: 0.991 (no unit)
Largest deviation from weight times atomic D: 0.632 eV
ZnO formula volume in model: 23.90 angstrom^3
Valence plasma energy: 32.22 eV
Rough optical dielectric constant: 3.7 (no unit)
Plasmon-pole energy: 37.72 eV
3d-3p LDA energy separation: 71.38 eV
Dynamical reduction of 3p exchange: 12.6 percent
checks complete
```
